\section{Hydrodynamic surface plasmon at a hard wall}

\subsection{Premises and conventions}

A metal fills the half space $z<0$ and a dielectric of relative permittivity $\varepsilon_d$ fills $z>0$. The metal consists of two parts. The first is a gas of conduction electrons with charge $-e$, mass $m$ and uniform equilibrium density $n_0$, neutralised by a fixed positive charge. The second is a polarisable background of relative permittivity $\varepsilon_b$, which represents the d bands. Both permittivities are positive, real, and independent of frequency and wavevector. The electron gas and the background end abruptly at the same plane $z=0$.

The derivation uses SI units and these further premises:
\begin{enumerate}
\item The disturbance is small, so all equations are linearised.
\item Damping is left out.
\item Retardation is left out, so the electric field is $\mathbf E=-\nabla\phi$.
\item The pressure of the electron gas exerts the force density $-m\beta^2\nabla n_1$, where $n_1$ is the change of electron density and $\beta$ is a constant with the dimension of a velocity.
\item No electron crosses the surface, which is the hard-wall condition $J_z=0$ at $z=0^-$.
\end{enumerate}

Every disturbance varies as $e^{i(qx-\omega t)}$ with $q>0$ and $\omega>0$, and this common factor is not written. The symbols $\rho=-en_1$ and $\mathbf J=-en_0\mathbf v$ denote the charge density and the current density of the conduction electrons. The polarisation of the background is contained in $\varepsilon_b$ and is not part of $\rho$ or $\mathbf J$.

Three frequencies will be needed:
\begin{equation}
\Omega^2=\frac{n_0e^2}{\varepsilon_0 m},\qquad
\omega_p^2=\frac{\Omega^2}{\varepsilon_b},\qquad
\omega_s^2=\frac{\Omega^2}{\varepsilon_b+\varepsilon_d}.
\label{eq:freqs}
\end{equation}
Since $\varepsilon_d>0$, they satisfy $\omega_s<\omega_p$.

\subsection{Equation for the induced charge}

The linearised equation of motion is
\begin{equation}
m n_0\frac{\partial\mathbf v}{\partial t}=-en_0\mathbf E-m\beta^2\nabla n_1 .
\end{equation}
Multiplication by $-e/m$ turns it into an equation for the current,
\begin{equation}
-i\omega\mathbf J=\varepsilon_0\Omega^2\mathbf E-\beta^2\nabla\rho .
\label{eq:current}
\end{equation}
Conservation of charge reads $\nabla\cdot\mathbf J=i\omega\rho$. Eliminating $\rho$ and multiplying by $i\omega$ gives the equivalent form
\begin{equation}
\omega^2\mathbf J+\beta^2\nabla(\nabla\cdot\mathbf J)=i\omega\varepsilon_0\Omega^2\mathbf E ,
\end{equation}
in which the pressure appears as the gradient of a divergence.

Inside the metal, Gauss's law is $\varepsilon_0\varepsilon_b\nabla\cdot\mathbf E=\rho$. The divergence of (\ref{eq:current}), combined with charge conservation and Gauss's law, becomes
\begin{equation}
\omega^2\rho=\omega_p^2\rho-\beta^2\nabla^2\rho .
\label{eq:rho}
\end{equation}
For a plane wave of wavenumber $k$ in an unbounded metal, this yields the bulk plasmon
\begin{equation}
\omega^2=\omega_p^2+\beta^2k^2 .
\label{eq:bulk}
\end{equation}

\subsection{Value of the pressure parameter}

The constant $\beta$ can be fixed by matching (\ref{eq:bulk}) to a collisionless, degenerate electron gas at zero temperature. Let the wave run along $x$, and sort the electrons into streams by their velocity component $v$ along $x$. For a stream of density $n_v$, the velocity change $w_v$ and the density change $n_{1v}$ obey
\begin{equation}
-i(\omega-kv)w_v=-\frac{eE}{m},\qquad
(\omega-kv)n_{1v}=k n_v w_v .
\end{equation}
Hence
\begin{equation}
n_{1v}=-\frac{iek n_vE}{m(\omega-kv)^2}.
\end{equation}
Gauss's law is $ik\varepsilon_0\varepsilon_bE=-e\sum_v n_{1v}$. After division by $ik\varepsilon_0\varepsilon_bE$ it becomes
\begin{equation}
1=\omega_p^2\left\langle\frac{1}{(\omega-kv)^2}\right\rangle ,
\label{eq:streams}
\end{equation}
where the brackets denote the average over all electrons.

In equilibrium the velocities fill a sphere of radius $v_F$ uniformly. A slice of this sphere at $v=uv_F$ has an area proportional to $1-u^2$, so the normalised distribution of $u$ is $\tfrac34(1-u^2)$ for $-1\le u\le1$. The average of $u$ vanishes by symmetry, and
\begin{equation}
\langle u^2\rangle=\frac34\int_{-1}^{1}(1-u^2)u^2\,du=\frac15 .
\end{equation}
Expanding (\ref{eq:streams}) for small $k$ gives
\begin{equation}
\omega^2=\omega_p^2\left[1+\frac{3k^2v_F^2}{5\omega^2}+O(k^4)\right].
\end{equation}
In the term of order $k^2$, the frequency may be replaced by $\omega_p$ without changing that order. The result is $\omega^2=\omega_p^2+\tfrac35v_F^2k^2+O(k^4)$. Comparison with (\ref{eq:bulk}) fixes
\begin{equation}
\beta^2=\frac35v_F^2,\qquad v_F=\frac{\hbar}{m}(3\pi^2n_0)^{1/3}.
\label{eq:beta}
\end{equation}
The second relation is that of a free-electron gas with two spin states. It is a further premise of the model that the same constant $\beta$ applies at the frequency of the surface mode. The steps below hold for any positive constant $\beta$, and (\ref{eq:beta}) enters at the numerical stage.

\subsection{Fields of a bound mode}

A mode bound to the surface has a charge density that decays into the metal. Equation (\ref{eq:rho}) then gives
\begin{equation}
\rho=\rho_0e^{\kappa z},\qquad
\kappa^2=q^2+\frac{\omega_p^2-\omega^2}{\beta^2},\qquad \kappa>0 .
\label{eq:kappa}
\end{equation}

The potential in the metal obeys
\begin{equation}
\frac{d^2\phi}{dz^2}-q^2\phi=-\frac{\rho}{\varepsilon_0\varepsilon_b}.
\label{eq:poisson}
\end{equation}
Take $\kappa\ne q$ first. The decaying solution is the sum of a homogeneous part and a part driven by the charge:
\begin{equation}
\phi=Ae^{qz}-Be^{\kappa z}\quad(z<0),\qquad
B=\frac{\rho_0}{\varepsilon_0\varepsilon_b(\kappa^2-q^2)} .
\label{eq:phiin}
\end{equation}
The dielectric contains no free charge, so its decaying potential is
\begin{equation}
\phi=Ce^{-qz}\quad(z>0).
\end{equation}

\subsection{Boundary conditions}

Three amplitudes require three conditions. The first is continuity of the potential, which ensures continuity of the tangential electric field:
\begin{equation}
A-B=C .
\label{eq:bc1}
\end{equation}

The second concerns the displacement, which is $\varepsilon_0\varepsilon_b\mathbf E$ in the metal and $\varepsilon_0\varepsilon_d\mathbf E$ in the dielectric. Its normal component could jump by a free sheet charge $\sigma$ at $z=0$. Conservation of charge for such a sheet gives $-i\omega\sigma=J_z(0^-)$. The hard wall makes the right side zero, hence $\sigma=0$ and the normal displacement is continuous:
\begin{equation}
\varepsilon_b(qA-\kappa B)=-\varepsilon_dqC .
\label{eq:bc2}
\end{equation}

The third condition is the hard wall itself. With $J_z=0$, the normal component of (\ref{eq:current}) at the surface is
\begin{equation}
-\varepsilon_0\Omega^2(qA-\kappa B)-\beta^2\kappa\rho_0=0 .
\end{equation}
From (\ref{eq:kappa}) and (\ref{eq:phiin}), $\beta^2\rho_0=\varepsilon_0\varepsilon_b(\omega_p^2-\omega^2)B$. Division by $-\varepsilon_0\varepsilon_b$ then gives
\begin{equation}
\omega_p^2(qA-\kappa B)+(\omega_p^2-\omega^2)\kappa B=0 .
\end{equation}
The two terms in $\omega_p^2\kappa B$ cancel, which leaves
\begin{equation}
\omega_p^2qA=\omega^2\kappa B .
\label{eq:bc3}
\end{equation}

\subsection{Dispersion relation}

Eliminating $C$ from (\ref{eq:bc1}) and (\ref{eq:bc2}) yields
\begin{equation}
(\varepsilon_b+\varepsilon_d)qA=(\varepsilon_b\kappa+\varepsilon_dq)B .
\end{equation}
If $B$ were zero, $A$ and $C$ would vanish too. Therefore $B\ne0$, and combination with (\ref{eq:bc3}) gives the condition
\begin{equation}
(\varepsilon_b+\varepsilon_d)\kappa\omega^2
=\omega_p^2(\varepsilon_b\kappa+\varepsilon_dq).
\label{eq:secular}
\end{equation}

Now insert $\omega^2=\omega_p^2-\beta^2(\kappa^2-q^2)$ and collect all terms on one side. They factorise:
\begin{equation}
(\kappa-q)\left[\varepsilon_d\omega_p^2-(\varepsilon_b+\varepsilon_d)\beta^2\kappa(\kappa+q)\right]=0 .
\end{equation}
For $\kappa\ne q$ the square bracket must vanish. Define
\begin{equation}
\kappa_0^2=\frac{\omega_p^2-\omega_s^2}{\beta^2}
=\frac{\varepsilon_d}{\varepsilon_b+\varepsilon_d}\frac{\omega_p^2}{\beta^2}.
\label{eq:kappa0}
\end{equation}
The condition becomes the quadratic equation
\begin{equation}
\kappa^2+q\kappa-\kappa_0^2=0 .
\label{eq:quadratic}
\end{equation}
The product of its roots is $-\kappa_0^2<0$, so exactly one root is positive:
\begin{equation}
\kappa=\frac{\sqrt{q^2+4\kappa_0^2}-q}{2}.
\label{eq:kapsol}
\end{equation}

To obtain the frequency, replace $\kappa^2$ by $\kappa_0^2-q\kappa$ in $\omega^2=\omega_p^2-\beta^2(\kappa^2-q^2)$ and use $\omega_p^2-\beta^2\kappa_0^2=\omega_s^2$. This gives $\omega^2=\omega_s^2+\beta^2q(q+\kappa)$, or
\begin{equation}
\boxed{\;\omega^2=\omega_s^2+\frac{\beta^2q}{2}\left(q+\sqrt{q^2+4\kappa_0^2}\right)\;}
\label{eq:main}
\end{equation}

The excluded case $\kappa=q$ needs its own potential, because the driven part of (\ref{eq:phiin}) then has the same form as the homogeneous part. By (\ref{eq:kappa}), this case has $\omega=\omega_p$. The solution of (\ref{eq:poisson}) is
\begin{equation}
\phi=(A-Dz)e^{qz},\qquad \rho_0=2q\varepsilon_0\varepsilon_bD .
\end{equation}
Continuity of potential and displacement gives $(\varepsilon_b+\varepsilon_d)qA=\varepsilon_bD$. The hard wall gives $\omega_p^2(qA-D)+2\beta^2q^2D=0$. Together they require $2q^2=\kappa_0^2$, which is (\ref{eq:quadratic}) at $\kappa=q$. The result (\ref{eq:main}) therefore holds at this point as well: the mode passes through $\omega_p$ at $q=\kappa_0/\sqrt2$.

\subsection{Long waves and matched permittivities}

For $q\ll\kappa_0$ the square root in (\ref{eq:main}) is $2\kappa_0+O(q^2)$, so
\begin{equation}
\omega^2=\omega_s^2+\beta^2\kappa_0q+O(q^2).
\end{equation}
Equation (\ref{eq:freqs}) gives $(\omega_p^2-\omega_s^2)/\omega_s^2=\varepsilon_d/\varepsilon_b$, and hence $\beta\kappa_0=\omega_s\sqrt{\varepsilon_d/\varepsilon_b}$. Taking the square root of $\omega^2$ to first order in $q$ leads to
\begin{equation}
\omega=\omega_s+\frac{\beta q}{2}\sqrt{\frac{\varepsilon_d}{\varepsilon_b}}+O(q^2).
\label{eq:linear}
\end{equation}
The background thus acts twice. It lowers the limiting frequency $\omega_s$, and at fixed $\beta$ and $\varepsilon_d$ it reduces the initial slope in proportion to $\varepsilon_b^{-1/2}$.

If $\varepsilon_b=\varepsilon_d$, then $\omega_p^2=2\omega_s^2$ and $\beta\kappa_0=\omega_s$. The right side of (\ref{eq:main}) becomes a perfect square, and
\begin{equation}
\omega=\frac12\left(\sqrt{2\omega_p^2+\beta^2q^2}+\beta q\right)
=\omega_s+\frac{\beta q}{2}+O(q^2).
\end{equation}
This case includes a metal without polarisable background that borders on vacuum, $\varepsilon_b=\varepsilon_d=1$.

\subsection{Thickness of the charge layer}

The induced charge occupies a layer inside the metal. Its mean depth is
\begin{equation}
\frac{\int_{-\infty}^{0}(-z)e^{\kappa z}\,dz}{\int_{-\infty}^{0}e^{\kappa z}\,dz}=\frac1\kappa
=\frac{\beta}{\sqrt{\omega_p^2-\omega^2+\beta^2q^2}} .
\label{eq:depth}
\end{equation}
As $q\to0$ this depth tends to
\begin{equation}
\frac1{\kappa_0}=\frac{\beta}{\sqrt{\omega_p^2-\omega_s^2}} .
\end{equation}
By (\ref{eq:kapsol}), $d\kappa/dq=\tfrac12\left(q/\sqrt{q^2+4\kappa_0^2}-1\right)<0$, so the layer becomes thicker as $q$ grows. For $\beta\to0$ at fixed $q$, $\kappa_0$ diverges and the layer shrinks to a sheet, while (\ref{eq:main}) reduces to $\omega=\omega_s$.

\subsection{Numerical illustration: silver with a d-band background}

Consider a model silver wiring layer capped by an oxide, with the layer treated as a half space. The model has an assumed conduction-electron density $n_0=$ 60 nm$^{-3}$, an assumed mass equal to the free-electron mass, an assumed d-band background $\varepsilon_b=$ 4, and an assumed oxide permittivity $\varepsilon_d=$ 2. The numbers below belong to this model. The chosen wavevector is $q=$ 0.5 nm$^{-1}$.

Equation (\ref{eq:freqs}) gives $\hbar\Omega=$ 9.10 eV for the electrons without background. With the background, the bulk value is $\hbar\omega_p=$ 4.55 eV and the long-wave surface value is $\hbar\omega_s=$ 3.71 eV.

Equation (\ref{eq:beta}) gives $\hbar v_F=$ 0.923 eV\,nm and $\hbar\beta=$ 0.715 eV\,nm. From (\ref{eq:kappa0}), $\kappa_0=$ 3.67 nm$^{-1}$, so the charge layer has the long-wave depth $1/\kappa_0=$ 0.272 nm.

At the chosen wavevector, (\ref{eq:kapsol}) gives $\kappa=$ 3.43 nm$^{-1}$ and a depth $1/\kappa=$ 0.291 nm. The dispersion relation (\ref{eq:main}) gives
\begin{equation}
\hbar\omega=\text{3.846 eV}.
\end{equation}
This lies 133 meV above $\hbar\omega_s$ and below $\hbar\omega_p$. The linear term of (\ref{eq:linear}) alone gives a shift of 126 meV, in which the factor $\sqrt{\varepsilon_d/\varepsilon_b}$ equals 0.707.